\section*{The Korringa Law for Contact Scattering of Independent Electrons, part 1}

(Sections cited here and not found follow in the second part.)

\section{Contact coupling, Knight shift and the spin-flip rate}

The conduction electrons of a metal act on a nuclear spin in two ways: they shift its resonance by a fraction $K$, the Knight shift, and they bring it to thermal equilibrium in a time $T_1$. Suppose that both effects come from one short-range coupling $A\,\mathbf I\cdot\mathbf S\,\delta(\mathbf r)$ between the nuclear spin $\mathbf I$ and the electron spin $\mathbf S$, with dimensionless spin operators. Then $A$ has the dimension of energy times volume. The electrons enter through the density of states at the nucleus, $n$, counted per spin, per energy and per volume, so the product $An$ is a pure number. A field $B_0$ splits the electron spin states by $\hbar\gamma_eB_0$ and produces a spin density at the nucleus proportional to $n\hbar\gamma_eB_0$. Multiplied by $A$ and divided by the nuclear Zeeman energy $\hbar\gamma_nB_0$, this gives the relative shift to first order in $A$. The relaxation rate is a transition probability, hence of second order in $A$. In a degenerate electron gas at low nuclear frequency the energy that sets its scale is $k_BT$, the width of the region in which filled and empty states coexist. Therefore
\begin{equation}
K=c_1\frac{\gamma_e}{\gamma_n}An,\qquad
\frac1{T_1}=c_2\,(An)^2\,\frac{k_BT}{\hbar},
\label{eq:dim}
\end{equation}
with two numbers $c_1$ and $c_2$. The unknown product $An$ cancels in
\begin{equation}
T_1TK^2=\frac{c_1^2}{c_2}\,\frac{\hbar}{k_B}\left(\frac{\gamma_e}{\gamma_n}\right)^2 .
\label{eq:form}
\end{equation}
The calculation has to supply $c_1=1/2$ and $c_2=\pi$, which give the factor $1/(4\pi)$ of the Korringa law, and to show under what conditions the two forms in \eqref{eq:dim} hold.

SI units are used. Both gyromagnetic ratios are taken positive and are measured in radians per second and tesla. The electron moment is $-\gamma_e\hbar\mathbf S$, opposite to its spin, and the nuclear moment is $\gamma_n\hbar\mathbf I$. The electrons are independent, and spin-orbit coupling is neglected, so that each orbital $\psi_k(\mathbf r)$ can hold an electron of either spin. The shift $K$ is defined as the contact field at the nucleus divided by $B_0$; shifts due to orbital currents are not part of it.

The strength of the coupling follows from magnetostatics. Let the electron spins produce a magnetization $M(r)\hat{\mathbf z}$ that depends on the distance $r$ from the nucleus and vanishes far away. It is equivalent to the current density
\begin{equation}
\mathbf J=\nabla\times(M\hat{\mathbf z})=M'(r)\,\hat{\mathbf r}\times\hat{\mathbf z}
=-M'(r)\sin\theta\,\hat{\boldsymbol\varphi},
\end{equation}
because $\hat{\mathbf r}=\sin\theta\,\hat{\mathbf s}+\cos\theta\,\hat{\mathbf z}$ and $\hat{\mathbf s}\times\hat{\mathbf z}=-\hat{\boldsymbol\varphi}$, where $\hat{\mathbf s}$ points away from the axis. The current consists of rings. A ring at $(r,\theta)$ has radius $r\sin\theta$, carries the current $J_\varphi\,r\,dr\,d\theta$, and has all its points at distance $r$ from the nucleus, which lies on its axis. A ring of radius $a$ and current $i$ produces the axial field $\mu_0ia^2/(2r^3)$ there. Hence
\begin{align}
B_z(0)&=\frac{\mu_0}{2}\int_0^\infty\!dr\int_0^\pi\!d\theta\;
\bigl[-M'(r)\sin\theta\bigr]\,r\,\frac{r^2\sin^2\theta}{r^3}\nonumber\\
&=\frac{\mu_0}{2}\left[-\int_0^\infty M'(r)\,dr\right]\int_0^\pi\sin^3\theta\,d\theta
=\frac{\mu_0}{2}\,M(0)\,\frac43=\frac{2\mu_0}{3}M(0).
\label{eq:contact}
\end{align}
The powers of $r$ have cancelled, and the field depends on the magnetization at the nucleus alone. A part of the magnetization that varies with angle as a spherical harmonic of order $l=2$ adds a dipolar field, which is left out here, as are the fields that depend on the shape of the sample.

For one electron the magnetization at the nucleus is represented by the operator $-\gamma_e\hbar\mathbf S\,\delta(\mathbf r)$, with $\mathbf r$ the electron position relative to the nucleus. The energy of the nuclear moment in the field \eqref{eq:contact} is
\begin{equation}
H_c=-\gamma_n\hbar\mathbf I\cdot\frac{2\mu_0}{3}\bigl(-\gamma_e\hbar\mathbf S\bigr)\delta(\mathbf r)
=A\,\mathbf I\cdot\mathbf S\,\delta(\mathbf r),\qquad
A=\frac{2\mu_0}{3}\gamma_e\gamma_n\hbar^2 .
\label{eq:H}
\end{equation}
The two minus signs, one from the energy of a moment in a field and one from the electron moment, make $A$ positive.

Since the coupling acts at one point, an orbital enters through its probability density there. The relevant property of the metal is the local density of states per spin,
\begin{equation}
n(\varepsilon)=\sum_k|\psi_k(0)|^2\,\delta(\varepsilon-\varepsilon_k),
\label{eq:ldos}
\end{equation}
where $\varepsilon_k$ is the orbital energy without the Zeeman term. For any function $F$ it turns a weighted sum into an integral, $\sum_k|\psi_k(0)|^2F(\varepsilon_k)=\int n(\varepsilon)F(\varepsilon)\,d\varepsilon$. Written without an argument, $n$ means the value at the Fermi energy.

In the field $B_0$ along $z$ an electron has the Zeeman energy $-(-\gamma_e\hbar S_z)B_0=\gamma_e\hbar B_0S_z$. With $\Delta_e=\gamma_e\hbar B_0$, spin up is raised by $\Delta_e/2$ and spin down is lowered by the same amount. Both spin species are in equilibrium with each other and share one chemical potential $\mu$. This potential has no term linear in $B_0$, because reversing the field exchanges the two species and leaves the total number of electrons unchanged. With the Fermi function $f(E)=1/(e^{(E-\mu)/k_BT}+1)$ the densities of the two species at the nucleus are
\begin{equation}
\rho_\uparrow=\int n(\varepsilon)f(\varepsilon+\Delta_e/2)\,d\varepsilon,\qquad
\rho_\downarrow=\int n(\varepsilon)f(\varepsilon-\Delta_e/2)\,d\varepsilon .
\end{equation}
To first order in $\Delta_e$ their difference is
\begin{equation}
\rho_\downarrow-\rho_\uparrow
=\Delta_e\int n(\varepsilon)\left(-\frac{df}{d\varepsilon}\right)d\varepsilon
\simeq n\,\gamma_e\hbar B_0 .
\label{eq:excess}
\end{equation}
The function $-df/d\varepsilon$ has unit area and a width of a few $k_BT$ around $\mu$, so the last step requires that $n(\varepsilon)$ be nearly constant over that width. The result does not require $\Delta_e\ll k_BT$. Without expansion, $\rho_\downarrow-\rho_\uparrow$ is the integral of $n(\varepsilon)$ times $f(\varepsilon-\Delta_e/2)-f(\varepsilon+\Delta_e/2)=\int_{-\Delta_e/2}^{\Delta_e/2}[-f'(\varepsilon+s)]\,ds$. This function has the area $\Delta_e$ and is confined to a range set by the larger of $\Delta_e$ and a few $k_BT$ around $\mu$. If $n(\varepsilon)$ is nearly constant over that range, the difference is again $n\Delta_e$. Electrons deep in the band do not contribute, because both of their spin states are filled.

An electron with $S_z=-1/2$ has the moment $+\gamma_e\hbar/2$ along the field. The net magnetization at the nucleus is therefore $(\gamma_e\hbar/2)(\rho_\downarrow-\rho_\uparrow)$, parallel to $B_0$, and \eqref{eq:contact} gives
\begin{equation}
K=\frac{B_c}{B_0}=\frac{2\mu_0}{3}\,\frac{\gamma_e\hbar}{2}\,n\gamma_e\hbar
=\frac{\mu_0}{3}\gamma_e^2\hbar^2n=\frac12\,\frac{\gamma_e}{\gamma_n}\,An .
\label{eq:K}
\end{equation}
The last form follows from $A$ in \eqref{eq:H} and shows that $c_1=1/2$. The shift is positive in this model. It does not depend on the nuclear species except through the density $|\psi_k(0)|^2$ that the electrons have at that nucleus, and it does not depend on temperature as long as $n(\varepsilon)$ is flat.

A free-electron gas with round parameters shows the sizes. Let the Fermi energy be $E_F=5$~eV, and let the ionic potential raise the electron density at the nucleus, for states near the Fermi energy, to 100 times its mean value, $|\psi_k(0)|^2V=100$ with $V$ the sample volume. The electron density is $N=(2m_eE_F/\hbar^2)^{3/2}/(3\pi^2)=50.8~\mathrm{nm^{-3}}$, with $m_e$ the electron mass. Since $N$ varies as $E_F^{3/2}$, the density of states per spin and volume is
\begin{equation}
g=\frac12\frac{dN}{dE_F}=\frac{3N}{4E_F}
=\frac{3\times50.775}{4\times5}~\mathrm{eV^{-1}\,nm^{-3}}
=7.616~\mathrm{eV^{-1}\,nm^{-3}},
\end{equation}
and $n=100\,g=761.6~\mathrm{eV^{-1}\,nm^{-3}}$. In a field of 10~T the electron Zeeman energy is 1.159~meV. The mean density of spin-down electrons then exceeds that of spin-up electrons by $7.616\times1.159\times10^{-3}=8.827\times10^{-3}~\mathrm{nm^{-3}}$, a small part of $N$. At the nucleus the excess is 100 times larger, and the contact field is
\begin{equation}
B_c=\frac{\mu_0\gamma_e\hbar}{3}\times100\times8.827\times10^{-3}~\mathrm{nm^{-3}}
=6.866~\mathrm{mT}.
\end{equation}
Division by 10~T gives $K=6.866\times10^{-4}$, or 0.0687 percent.

The same coupling can exchange spin between the nucleus and an electron. With $I_\pm=I_x\pm iI_y$ and $S_\pm=S_x\pm iS_y$ one has
\begin{align}
I_+S_-&=I_xS_x+I_yS_y+i(I_yS_x-I_xS_y),\nonumber\\
I_-S_+&=I_xS_x+I_yS_y-i(I_yS_x-I_xS_y),
\end{align}
and half the sum of the two lines gives
\begin{equation}
\mathbf I\cdot\mathbf S=I_zS_z+\tfrac12\left(I_+S_-+I_-S_+\right).
\label{eq:flipflop}
\end{equation}
The first term leaves the nuclear quantum number $m$ unchanged. The second raises $m$ by one while an electron goes from spin up to spin down, or does the reverse. For an electron scattered from orbital $k$, spin up, to orbital $k'$, spin down, the matrix element is
\begin{equation}
V_{k'k}=\frac A2\,\psi_{k'}^*(0)\,\psi_k(0)\,\sqrt{I(I+1)-m(m+1)} .
\label{eq:matrix}
\end{equation}
The root is the matrix element of $I_+$, that of $S_-$ is one, and the delta function has set both orbitals to their values at the nucleus.

The golden rule follows from first-order perturbation theory. If the total energy of the final state exceeds that of the initial state by $\hbar\Omega$, the amplitude after a time $t$ is
\begin{equation}
c(t)=-\frac{i}{\hbar}V_{k'k}\int_0^te^{i\Omega t'}dt'
=-\frac{i}{\hbar}V_{k'k}\,e^{i\Omega t/2}\,\frac{\sin(\Omega t/2)}{\Omega/2}.
\end{equation}
The squared fraction is a peak at $\Omega=0$ with a width of order $1/t$. Its area, with $u=\Omega t/2$, is
\begin{equation}
\int_{-\infty}^{\infty}\frac{\sin^2(\Omega t/2)}{(\Omega/2)^2}\,d\Omega
=2t\int_{-\infty}^{\infty}\frac{\sin^2u}{u^2}\,du=2\pi t .
\end{equation}
When the peak is narrow compared with $k_BT/\hbar$ but covers many electron levels, it acts as $2\pi t\,\delta(\Omega)=2\pi t\hbar\,\delta(\hbar\Omega)$. The probability then grows linearly, at the rate $(2\pi/\hbar)|V_{k'k}|^2\delta(\hbar\Omega)$. In a large metal the levels are dense enough for such times to exist, and with a weak coupling they are much shorter than $T_1$.

In the many-electron system the transition requires that $k$, spin up, be filled and that $k'$, spin down, be empty. For independent electrons in equilibrium the probability of this is $f(E)[1-f(E')]$, where $E=\varepsilon_k+\Delta_e/2$ and $E'=\varepsilon_{k'}-\Delta_e/2$ are the total electron energies, Zeeman part included. Different pairs $(k,k')$ lead to different, mutually orthogonal final states, so their probabilities add. The nuclear levels have the energies $-\hbar\omega_nm$ with $\omega_n=\gamma_nB_0$; the small correction by $K$ is of higher order here. Raising $m$ by one releases $\hbar\omega_n$, which the electron takes up, and $E'=E+\hbar\omega_n$. The rate is
\begin{align}
W_{m\to m+1}={}&\frac{2\pi}{\hbar}\left(\frac A2\right)^2\bigl[I(I+1)-m(m+1)\bigr]\nonumber\\
&\times\sum_{k,k'}|\psi_k(0)|^2|\psi_{k'}(0)|^2f(E)\bigl[1-f(E')\bigr]\,\delta(E'-E-\hbar\omega_n).
\label{eq:sum}
\end{align}

The squared orbital factor is a product of one factor for $k$ and one for $k'$. Each sum can therefore be replaced by an integral over the local density of states \eqref{eq:ldos}, whatever the distribution of $|\psi_k(0)|^2$ among states of the same energy. No average of $|\psi_k(0)|^4$ appears. This is a property of a coupling at a single point to a single orbital amplitude, and it is the reason why the quantity $n$ that determines the shift also determines the relaxation.
\clearpage
\section{From the flip rate to the Korringa law}

The contact coupling is $A\,\mathbf I\cdot\mathbf S\,\delta(\mathbf r)$, $n(\varepsilon)$ is the local density of states per spin at the nucleus, and $n$ is its value at the Fermi energy. The Knight shift is $K=(\gamma_e/2\gamma_n)An$. The electron Zeeman energy is $\Delta_e=\hbar\gamma_eB_0$, the nuclear quantum is $D=\hbar\omega_n=\hbar\gamma_nB_0$, and $f$ is the Fermi function of the total electron energy. The rate \eqref{eq:sum} at which the nuclear quantum number $m$ rises by one is a sum over filled spin-up and empty spin-down orbitals. An initial state of total energy $E$ has the orbital energy $E-\Delta_e/2$, and the final state, of total energy $E+D$, has the orbital energy $E+D+\Delta_e/2$. The sum therefore becomes
\begin{align}
W_{m\to m+1}={}&\frac{2\pi}{\hbar}\left(\frac A2\right)^2\bigl[I(I+1)-m(m+1)\bigr]\nonumber\\
&\times\int n\!\left(E-\tfrac{\Delta_e}{2}\right)n\!\left(E+D+\tfrac{\Delta_e}{2}\right)
f(E)\bigl[1-f(E+D)\bigr]\,dE .
\label{eq:W}
\end{align}

The electron Zeeman energy occurs in the densities of states but not in the occupation factors. An electron that turns from up to down does gain orbital energy from its own Zeeman energy, but in equilibrium the two Fermi seas are filled to the same total energy. The orbital energies at which the spin-up and spin-down seas end differ by just this amount. What the nucleus has to exchange with the electrons is its own quantum $D$. For small $D$ and with $h=\Delta_e/2$, the product of the two densities of states is
\begin{equation}
n(E-h)\,n(E+h)=n^2+h^2\left(n\,n''-n'^2\right)+\dots,
\end{equation}
since the terms linear in $h$ cancel. The electron Zeeman energy is thus harmless when it is small compared with the energy over which $n(\varepsilon)$ varies, even if it is large compared with $k_BT$.

The contact coupling has given the Knight shift $K=(\gamma_e/2\gamma_n)An$ and has reduced the rate of nuclear spin flips to an integral over the electron energy. It remains to evaluate this integral, to obtain $T_1$ from the flip rates, and to combine it with $K$ in the Korringa law and examine the limits of that law.
